QUESTION: Why is the Fermi level flat in a boron implant tail, and what field comes with it?

I have silicon implanted with boron, and beyond the peak the acceptor density falls off as a Gaussian. The holes have a density gradient, so they should diffuse deeper into the crystal. The band diagram at equilibrium nevertheless shows E_F as a horizontal line, with the band edges bent.

How does the flat line follow from the transport equations? I would like a derivation that does not obtain the Einstein relation from a flat E_F, because that would be circular. I would also like to know the size and direction of the field in the tail.

ANSWER

The plan is to compute the current in each band from the Boltzmann equation. It comes out proportional to the slope of E_F, and the Einstein relation follows without assuming a flat E_F. Setting the current to zero then flattens E_F and fixes the field.

Conventions

q > 0 is the elementary charge, and k_B is Boltzmann's constant. Everything varies along x alone, and a prime means d/dx. The electrostatic potential is ψ and the field is ℰ = −ψ′. E_F is an electron energy, and currents are electric current densities, positive along +x.

Premises

(1) The temperature T is uniform. The crystal has the same band structure everywhere, apart from a rigid shift by the electrostatic energy −qψ. An electron in band b (b = C for conduction, V for valence) has energy E_b(x) + ε_b(k), with ε_b(−k) = ε_b(k). Hence

E_C′ = E_V′ = −qψ′ = qℰ.

(2) The occupation f of the states obeys the steady Boltzmann equation with a relaxation time τ > 0 that is even in k. It relaxes towards the local Fermi-Dirac function

f₀ = 1/(1 + exp[(E_b(x) + ε_b(k) − E_F(x))/k_BT]).

I write f = f₀ + f₁ and leave out f₁ on the side of the equation that contains the gradients and the force.

(3) At equilibrium both bands share one E_F(x), and no net current crosses any plane.

Step 1: the current in one band

The velocity along x is v = (1/ħ) ∂ε_b/∂k_x, and the force on an electron is −E_b′. Premise (2) therefore reads

v ∂f₀/∂x − (E_b′/ħ) ∂f₀/∂k_x = −f₁/τ.

Define g as minus the derivative of f₀ with respect to energy:

g = f₀(1 − f₀)/k_BT > 0.

The chain rule gives the two terms on the left:

v ∂f₀/∂x = −g v (E_b′ − E_F′)
−(E_b′/ħ) ∂f₀/∂k_x = +g v E_b′

The band-edge slope cancels in the sum, which leaves g v E_F′. So

f₁ = −τ g v E_F′.

Let Σ_b be the sum over the states of band b, both spins, per unit volume. Since f₀ is even in k and v is odd, f₀ carries no current. Each electron has charge −q, so

J_b = −q Σ_b v f₁ = q E_F′ Σ_b τ v² g.

This holds for the valence band as well, because the sum runs over electrons in both cases. Also, f₁ is odd in k, so it does not change the carrier density, which is set by f₀.

Step 2: bringing in the mobility

Take a uniform sample in a field ℰ. Its carrier density is constant, so E_F − E_b is constant and E_F′ = E_b′ = qℰ. Step 1 then gives

J_b = q² ℰ Σ_b τ v² g.

The mobilities are defined by J_n = q μ_n n ℰ for electrons and J_p = q μ_p p ℰ for holes. Comparison gives

μ_n n = q Σ_C τ v² g,  μ_p p = q Σ_V τ v² g.

These sums depend on the local state of the material, so they may be inserted in Step 1 at each x of a non-uniform sample:

J_n = μ_n n E_F′,  J_p = μ_p p E_F′.  (A)

Both signs are positive.

Step 3: the Einstein relation and drift-diffusion

By premise (1), n depends on x through η = E_F − E_C, and p depends on x through ζ = E_V − E_F.

The diffusion coefficients are defined at zero field by J_n = q D_n n′ and J_p = −q D_p p′. At zero field the band edges are level, so

n′ = (dn/dη) E_F′,  p′ = −(dp/dζ) E_F′.

Inserting these and comparing with (A) gives the generalised Einstein relations:

D_n/μ_n = n/(q dn/dη),  D_p/μ_p = p/(q dp/dζ).  (B)

Nothing here used a flat E_F. On the contrary, the comparison was made with E_F′ ≠ 0.

Now restore the field. For electrons, E_F′ = E_C′ + η′ = qℰ + n′/(dn/dη). For holes, E_F′ = E_V′ − ζ′ = qℰ − p′/(dp/dζ). Multiplying by μ_n n and μ_p p and using (B) gives

J_n = q μ_n n ℰ + q D_n n′
J_p = q μ_p p ℰ − q D_p p′

These are the drift-diffusion equations. Equation (A) is the same pair of currents with drift and diffusion collected into one slope.

Step 4: equilibrium makes E_F flat

By premise (3), the total current vanishes at every x:

0 = J_n + J_p = (μ_n n + μ_p p) E_F′.

The bracket is a sum of terms τ v² g, none of them negative and not all of them zero, so it is positive. Therefore

E_F′ = 0 at every x.

By (A), J_n and J_p then vanish separately. A hole current cannot be hiding behind an opposite electron current.

The converse holds too. If E_F′ = 0, then f₁ = 0, and the terms left out in premise (2) vanish with it. The function f₀ then solves the Boltzmann equation with those terms included.

Step 5: the built-in field

With J_p = 0 and J_n = 0, the drift-diffusion equations give

ℰ = (D_p/μ_p) p′/p = −(D_n/μ_n) n′/n.

In the nondegenerate case, E_F lies in the gap many k_BT away from both band edges. Then n = N_C exp(η/k_BT) and p = N_V exp(ζ/k_BT), where N_C and N_V are the effective densities of states. It follows that dn/dη = n/k_BT and dp/dζ = p/k_BT, and both ratios in (B) become k_BT/q:

ℰ = (k_BT/q) d ln p/dx = −(k_BT/q) d ln n/dx.  (C)

The two forms agree, because np = N_C N_V exp[−(E_C − E_V)/k_BT] is the same at every x. The logarithmic slopes of n and p are therefore opposite.

Step 6: the Gaussian tail

Let u be the depth beyond the boron peak, increasing along +x. The model profile is

N_A(u) = N₀ exp[−u²/(2s²)],

where s is the standard deviation. I add one more premise: every acceptor is ionised, there are no other dopants, and the holes follow the acceptors, p = N_A. Then ln p = ln N₀ − u²/(2s²), and (C) gives

ℰ(u) = −(k_BT/q) u/s².

The minus sign means that the field points back towards the peak. Diffusion drives holes deeper, and the field drives them back.

Integrating −ℰ from u₁ to u₂ gives the potential difference

ψ(u₂) − ψ(u₁) = (k_BT/q)(u₂² − u₁²)/(2s²) = (k_BT/q) ln[p(u₁)/p(u₂)].

The potential rises with depth, so both band edges go down with depth while E_F stays level. That is the bending in your diagram.

The premise p = N_A can be checked against Gauss's law. With permittivity ε and the electrons left out of the charge, εℰ′ = q(p − N_A). Since ℰ′ = −k_BT/(q s²), the field calls for

p − N_A = −ε k_BT/(q² s²).

This is a constant deficit of holes. The premise is consistent where the deficit is small compared with N_A.

Numerical illustration

Take T = 300 K, an assumed peak density N₀ = 10¹⁸ cm⁻³ and an assumed standard deviation s = 100 nm. The thermal voltage k_BT/q is 25.9 mV. I compare the depths u₁ = 100 nm and u₂ = 200 nm beyond the peak.

Hole density:
at u₁: 6.07 × 10¹⁷ cm⁻³
at u₂: 1.35 × 10¹⁷ cm⁻³

Field:
at u₁: −2590 V/cm
at u₂: −5170 V/cm

Between these depths the potential rises by 38.8 mV, so the band edges drop by 38.8 meV relative to the level E_F.

To see the cancellation, take an assumed hole mobility of 200 cm²/(V s). At u₂ the drift current density is −2.24 × 10⁴ A/cm² and the diffusion current density is 2.24 × 10⁴ A/cm². Their sum is zero, as (A) requires for a flat E_F.

Two of the premises are checked here, neutrality and nondegeneracy; full ionisation remains an assumption.

Neutrality: with the relative permittivity of silicon, 11.7 (compiled value, Ioffe Institute, 300 K), the hole deficit is 1.67 × 10¹⁵ cm⁻³. That is 0.28 percent of N_A at u₁ and 1.2 percent at u₂.

Nondegeneracy: for a parabolic valence band, p = N_V F_1/2(y) with y = ζ/k_BT. Here F_j is the Fermi-Dirac integral normalised so that F_j(y) approaches exp(y) for y → −∞, which gives dF_1/2/dy = F_-1/2. Relation (B) then reads

D_p/μ_p = (k_BT/q) F_1/2(y)/F_-1/2(y).

With an assumed N_V = 3 × 10¹⁹ cm⁻³, the factor F_1/2/F_-1/2 at u₁ is 1.007. For the same hole profile, Fermi-Dirac statistics multiply the field there by this factor.

So in this model tail the Fermi level is flat, and the field that balances hole diffusion at u₂ has a magnitude of 5170 V/cm and points back towards the boron peak.